**Student:** A 2 + 27 MHz sheath has two currents, an ion flux and an ion mass. How can one short formula cover it?

**Lecturer:** By strict premises. Cold, singly charged ions of mass $M$ start from rest at $x=0$ and fall without collisions to the electrode at $x=s_m$, feeling the time-averaged field. Cold electrons neutralise the ions up to a front $s(t)$ and are absent beyond it; the front swings between $0$ and $s_m$. Negative ions are left out. $V(t)$ is the positive sheath voltage, $V_0$ its maximum, $J_i$ the ion current density. The ansatz is $\bar n_e=(1-\xi)n_i$ with constant $\xi$.

With $\Phi$ the mean potential drop from $x=0$, and $\Phi=\Phi'=0$ there,
$$\varepsilon_0\Phi''=\frac{\xi J_i}{\sqrt{2e\Phi/M}}\;\Rightarrow\;\Phi=\bar V\left(\frac{x}{s_m}\right)^{4/3},\quad \xi J_i=\frac49\varepsilon_0\sqrt{\frac{2e}{M}}\frac{\bar V^{3/2}}{s_m^2}.$$
Hence $n_i\propto x^{-2/3}$. Integrating the instantaneous space charge beyond the front, with $q=(s/s_m)^{1/3}$,
$$V=\frac{e}{\varepsilon_0}\int_s^{s_m}n_i(s_m-x)\,dx=V_0\left(1-\frac43q+\frac13q^4\right),\quad V_0=\frac{\bar V}{\xi}.$$
Demanding $\bar V=\langle V\rangle$ sets $\xi=\langle V\rangle/V_0$, so
$$J_i=\frac49\,\xi^{1/2}\varepsilon_0\sqrt{\frac{2e}{M}}\frac{V_0^{3/2}}{s_m^2}.$$

**Student:** You matched one average. Does the mean field at the electrode match too?

**Lecturer:** In general, no. The sheath charge per area is $Q(1-q)$ with $Q=4\varepsilon_0V_0/(3s_m)$. Its mean gives a wall field $(1-\langle q\rangle)Q/\varepsilon_0$, while the ansatz gives $\xi Q/\varepsilon_0$. For sinusoidal current, $\langle q\rangle=1/2$ but $\xi=163/384$. For a two-level waveform, with $q=0$ for a fraction $D$ of the time and $q=1$ otherwise, both factors equal $D$.

## Scaling

**Student:** Currents are what I would specify, not $V_0$.

**Lecturer:** Then use $Q$, $J_i$, $e/M$ and $\varepsilon_0$. Their dimensions are independent, so they form one voltage scale. Eliminating $s_m$ supplies the coefficient:
$$V_0=\frac{\xi}{8}\frac{eQ^4}{M\varepsilon_0^2J_i^2},\qquad s_m=\frac{\xi}{6}\frac{eQ^3}{M\varepsilon_0J_i^2}.$$
At fixed $Q$ and waveform, doubling $J_i$ quarters both.

**Student:** And within a cycle?

**Lecturer:** Near full expansion, $V/V_0=1-\frac43q+\dots$. Near collapse, with $\delta=1-q$, $V/V_0=2\delta^2-\frac43\delta^3+\dots$. The leading terms, $1$ and $2\delta^2$, meet at $\delta=1/\sqrt2$.

## Two frequencies

**Lecturer:** Let the displacement current have amplitudes $J_L,J_H$ at angular frequencies $\omega_L,\omega_H$. Charge is integrated current, so
$$Q=2\left(\frac{J_L}{\omega_L}+\frac{J_H}{\omega_H}\right),\quad r=\frac{J_H/\omega_H}{J_L/\omega_L},\quad \beta=\frac{r}{1+r},$$
$$q=\tfrac12\left[1+(1-\beta)\cos a+\beta\cos b\right].$$
The relative phase is taken to drift, so that $q$ reaches 0 and 1. Averaging over the phases $a$ and $b$ gives
$$\xi=\frac{163}{384}-\frac{5}{32}p+\frac{3}{64}p^2,\qquad p=\beta(1-\beta).$$

**Student:** So a little 27 MHz current lowers $\xi$, and the voltage drops?

**Lecturer:** No, $Q^4$ wins. Relative to 2 MHz alone, at fixed $J_i$ and $J_L$, small $r$ gives
$$\frac{V_0}{V_{0,L}}=1+\frac{592}{163}r+\dots,\qquad \frac{s_m}{s_{m,L}}=1+\frac{429}{163}r+\dots$$
For large $r$, compare with 27 MHz alone and replace $r$ by $1/r$, since $\xi$ is symmetric under $\beta\to1-\beta$. The two single-frequency voltages cross at $r=1$, which means $J_H/J_L=\omega_H/\omega_L=$ 13.5. There the combined voltage is 14.6 times either one alone.

## Ion inertia

**Student:** Surely heavy ions make the time-averaged field safer.

**Lecturer:** Not at fixed currents. The transit time is $\tau=3s_m/u_m=Q/J_i$, where $u_m=\sqrt{2e\xi V_0/M}$ is the mean impact speed. Mass cancels. For $\omega_L\tau\gg1$, the leading correction follows from $M\dot{\tilde u}=e\tilde E$ at the wall, where the low-frequency field amplitude is $(1-\beta)Q/(2\varepsilon_0)$:
$$\frac{\tilde u}{u_m}=\frac{1-\beta}{\xi\,\omega_L\tau}.$$
Extrapolated to 1, this marks the crossover $\omega_L\tau=(1-\beta)/\xi$. 

## Numbers

**Student:** Put in the CF₄ case.

**Lecturer:** Model it with CF₃⁺ as the sole ion, $M=$ 69 amu, and assumed current densities $J_i=$ 2, $J_L=$ 6 and $J_H=$ 30 A/m².

| Quantity | Value |
|---|---|
| $r$ | 0.370 |
| $\xi$ | 0.395 |
| $V_0$, 2 MHz alone | 197 V |
| $V_0$, both | 646 V |
| $\langle V\rangle$, both | 256 V |
| $s_m$ | 5.83 mm |
| $\omega_L\tau$ | 8.22 |
| $\tilde u/u_m$ | 0.224 |

**Student:** $J_H$ exceeds $J_L$, yet $r<1$.

**Lecturer:** Because charge, not current, sets the regime. Still, $r$ exceeds $163/592$, where the first voltage correction equals the leading term, so use the full formula. At fixed $Q$ and $\beta$, the inertia crossover lies at $J_i=\xi\omega_LQ/(1-\beta)=$ 8.91 A/m², above the assumed ion current.